**Two-inspection estimate of defect total and capture rate**

For $n_1$ and $n_2$ real defects found by two independent inspections, with $m$ in common, the program examines the estimates $\hat N=n_1n_2/m$ for the total and $\hat p_1=m/n_2$ for the first capture rate. Simulations that draw each defect separately assert the central estimates, the missed fraction and the standard errors within stated tolerances. Exact integer arithmetic asserts the likelihood ratio, the tie between totals of 99 and 100 in the likelihood of the overlap at fixed $n_1$ and $n_2$, and the absence of bias in the small-sample estimate at four trial totals. The coverage of the 95 percent range is asserted at totals of 95, 100 and 110. Further simulations assert the effects of shared detectability, guided inspection, false reports and position matching. For counts of 80, 60 and 48, the output gives 100 defects with a standard error of about 4, a range of 94 to 112, and a first capture rate of 80 percent. It also shows that a shared 30 percent spread in detectability would make the same expected counts correspond to 109 defects and a first capture rate of 73.4 percent.

## Program and output

```python
# Result under test: two independent inspections of the same defects give
# total = n1*n2/m and first capture rate = m/n2, if detectability is uniform.
# n1, n2: real defects found by inspections 1 and 2; m: defects found by both.
# p1, p2: capture probabilities. kappa = P(both)/(P1*P2) - 1 measures dependence.
# Random simulations draw each defect separately and do not use the estimators' laws.
from fractions import Fraction
from math import comb, exp, sqrt
import numpy as np
from scipy.stats import hypergeom

rng = np.random.default_rng(2718)
n1, n2, m = 80, 60, 48
total = n1 * n2 / m
p1, p2 = m / n2, m / n1
only1, only2 = n1 - m, n2 - m
seen = n1 + n2 - m
missed = only1 * only2 / m
combined = 1 - (1 - p1) * (1 - p2)
sd_total = sqrt(total * (1 - p1) * (1 - p2) / (p1 * p2))
sd_longrun = sqrt(p1 * (1 - p1) / n2)
sd_wafer = sd_longrun * sqrt(1 - n2 / total)
small_sample = (n1 + 1) * (n2 + 1) / (m + 1) - 1

# Many simulated wafers with a known total of 100 defects each.
true_total, wafers = 100, 20000
a = rng.random((wafers, true_total)) < 0.8
b = rng.random((wafers, true_total)) < 0.6
c1, c2, both = a.sum(1), b.sum(1), (a & b).sum(1)
estimates = c1 * c2 / both
assert abs(np.median(estimates) - true_total) < 1
assert abs(estimates.std() / sd_total - 1) < 0.06  # formula is leading order
assert abs((both / c2).mean() - p1) < 0.002
assert abs((both / c2).std() / sd_longrun - 1) < 0.04
assert abs((both / c2 - c1 / true_total).std() / sd_wafer - 1) < 0.04
assert abs((a | b).mean() - combined) < 0.002
assert abs((~a & ~b).sum(1).mean() - missed) < 0.1

# Exact likelihood of the overlap at fixed n1 and n2, found by counting samples.
likelihood = {N: Fraction(comb(n1, m) * comb(N - n1, n2 - m), comb(N, n2))
              for N in range(seen, 301)}
peak = max(likelihood.values())
best = [N for N, value in likelihood.items() if value == peak]
assert best == [99, 100]
for N in range(seen + 1, 301):
    ratio = Fraction((N - n1) * (N - n2), N * (N - seen))
    assert likelihood[N] / likelihood[N - 1] == ratio

# Exact average of the small-sample estimate for fixed n1 and n2.
for N in (95, 100, 120, 140):
    average = sum(Fraction(comb(n1, k) * comb(N - n1, n2 - k), comb(N, n2))
                  * (Fraction((n1 + 1) * (n2 + 1), k + 1) - 1)
                  for k in range(max(0, n1 + n2 - N), n2 + 1))
    assert average == N


def total_range(overlap):
    """Totals not rejected by either 2.5 percent hypergeometric tail."""
    N = np.arange(n1 + n2 - overlap, 801)
    lower = hypergeom.cdf(overlap, N, n1, n2)
    upper = hypergeom.sf(overlap - 1, N, n1, n2)
    kept = N[(lower > 0.025) & (upper > 0.025)]
    return int(kept[0]), int(kept[-1])


low, high = total_range(m)
for N in (95, 100, 110):
    coverage = 0.0
    for k in range(n1 + n2 - N, n2 + 1):
        left, right = total_range(k)
        if left <= N <= right:
            coverage += hypergeom.pmf(k, N, n1, n2)
    assert coverage >= 0.95 - 1e-9

# Pool many wafers to isolate systematic error from counting noise.
pool = 10000


def pooled_counts(first, second):
    return first.sum() / pool, second.sum() / pool, (first & second).sum() / pool


# One uniform inspection is enough, even if the other has varied detectability.
size = true_total * pool
varied = rng.uniform(0.6, 1.0, size)
x, y, z = pooled_counts(rng.random(size) < varied, rng.random(size) < 0.6)
assert abs(x * y / z - true_total) < 0.3

# The second inspection is guided by the first: its average rate remains 0.6.
first = rng.random(size) < 0.8
second = rng.random(size) < np.where(first, 0.66, 0.36)
x, y, z = pooled_counts(first, second)
kappa_guided = 0.8 * 0.66 / (0.8 * 0.6) - 1
guided_estimate = true_total / (1 + kappa_guided)
assert abs(x * y / z - guided_estimate) < 0.3

# A shared spread in detectability can hide behind the same expected counts.
spread = 0.30
kappa_spread = spread**2
spread_total = total * (1 + kappa_spread)
spread_p1, spread_p2 = n1 / spread_total, n2 / spread_total
size = round(spread_total * pool)
factor = np.where(np.arange(size) % 2 == 0, 1 + spread, 1 - spread)
assert spread_p1 * factor.max() < 1
x, y, z = pooled_counts(rng.random(size) < spread_p1 * factor,
                        rng.random(size) < spread_p2 * factor)
assert max(abs(x - n1), abs(y - n2), abs(z - m)) < 0.3
assert abs(x * y / z - total) < 0.4

# False reports in inspection 1 have no partner in inspection 2.
false_reports = 4
clean_total = (n1 - false_reports) * n2 / m
size = round(clean_total * pool)
x, y, z = pooled_counts(rng.random(size) < p1,
                        rng.random(size) < n2 / clean_total)
assert abs((x + false_reports) * y / z - total) < 0.4
assert abs(z / y - p1) < 0.003

# Matching by position on the wafer.
sigma_um, match_um, radius_mm = 10.0, 50.0, 150.0
separation_sigma = sqrt(2) * sigma_um
lost = exp(-match_um**2 / (2 * separation_sigma**2))
trials = 1000000
dx = rng.normal(0, sigma_um, trials) - rng.normal(0, sigma_um, trials)
dy = rng.normal(0, sigma_um, trials) - rng.normal(0, sigma_um, trials)
assert abs((np.hypot(dx, dy) > match_um).mean() / lost - 1) < 0.12
lost_shift = total - n1 * n2 / (m / (1 - lost))
chance = only1 * only2 * (match_um / 1000 / radius_mm)**2

# A larger radius makes the rare chance matches countable in the simulation.
test_radius = 5.0


def random_points(count):
    return (radius_mm * np.sqrt(rng.random(count))
            * np.exp(2j * np.pi * rng.random(count)))


hits = sum(np.count_nonzero(abs(random_points(trials) - random_points(trials))
                           < test_radius) for _ in range(4))
assert abs(hits / (4 * trials) / (test_radius / radius_mm)**2 - 1) < 0.09

print(f"Found by first inspection: {n1} defects")
print(f"Found by second inspection: {n2} defects")
print(f"Found by both: {m} defects")
print(f"Only first: {only1} defects; only second: {only2} defects")
print(f"Seen by at least one: {seen} defects")
print(f"Estimated total: {total:.1f} defects")
print(f"Estimated missed by both: {missed:.1f} defects")
print(f"First capture rate: {100*p1:.1f} percent")
print(f"Second capture rate: {100*p2:.1f} percent")
print(f"Combined capture rate: {100*combined:.1f} percent")
print(f"Most likely whole-number totals, from overlap at fixed find counts: {best} defects")
print(f"Small-sample total estimate: {small_sample:.2f} defects")
print(f"Standard error of total, formula: {sd_total:.2f} defects")
print(f"Standard deviation of total, simulated: {estimates.std():.2f} defects")
print(f"95 percent range of total: {low} to {high} defects")
print(f"Error of long-run first rate: {100*sd_longrun:.1f} percentage points")
print(f"Error of first rate on this wafer: {100*sd_wafer:.1f} percentage points")
print(f"Guided inspection, kappa: {kappa_guided:.3f} (dimensionless)")
print(f"Guided inspection, true total: {true_total} defects")
print(f"Guided inspection, estimated total: {guided_estimate:.1f} defects")
print(f"Shared relative spread: {100*spread:.0f} percent")
print(f"Shared spread, kappa: {kappa_spread:.3f} (dimensionless)")
print(f"Shared spread, true total: {spread_total:.1f} defects")
print(f"Shared spread, true first rate: {100*spread_p1:.1f} percent")
print(f"Shared spread, true second rate: {100*spread_p2:.1f} percent")
print(f"False reports assumed in first: {false_reports} reports")
print(f"Total after removing false reports: {clean_total:.1f} defects")
print(f"Wafer diameter: {2*radius_mm:.0f} mm")
print(f"Coordinate error per tool and axis: {sigma_um:.1f} um")
print(f"Separation error per axis: {separation_sigma:.1f} um")
print(f"Matching radius: {match_um:.1f} um")
print(f"True matches lost: {100*lost:.2f} percent")
print(f"Total overestimated through lost matches: {lost_shift:.2f} defects")
print(f"Expected chance matches: {chance:.1e} pairs")
print("done: every assertion held")
```

Printed output:

```
Found by first inspection: 80 defects
Found by second inspection: 60 defects
Found by both: 48 defects
Only first: 32 defects; only second: 12 defects
Seen by at least one: 92 defects
Estimated total: 100.0 defects
Estimated missed by both: 8.0 defects
First capture rate: 80.0 percent
Second capture rate: 60.0 percent
Combined capture rate: 92.0 percent
Most likely whole-number totals, from overlap at fixed find counts: [99, 100] defects
Small-sample total estimate: 99.84 defects
Standard error of total, formula: 4.08 defects
Standard deviation of total, simulated: 4.19 defects
95 percent range of total: 94 to 112 defects
Error of long-run first rate: 5.2 percentage points
Error of first rate on this wafer: 3.3 percentage points
Guided inspection, kappa: 0.100 (dimensionless)
Guided inspection, true total: 100 defects
Guided inspection, estimated total: 90.9 defects
Shared relative spread: 30 percent
Shared spread, kappa: 0.090 (dimensionless)
Shared spread, true total: 109.0 defects
Shared spread, true first rate: 73.4 percent
Shared spread, true second rate: 55.0 percent
False reports assumed in first: 4 reports
Total after removing false reports: 95.0 defects
Wafer diameter: 300 mm
Coordinate error per tool and axis: 10.0 um
Separation error per axis: 14.1 um
Matching radius: 50.0 um
True matches lost: 0.19 percent
Total overestimated through lost matches: 0.19 defects
Expected chance matches: 4.3e-05 pairs
done: every assertion held
```
